# SiN on AlGaN/GaN in forward bias: what changes the breakdown lifetime once electrons have spilled over?

I am modelling the gate of a MIS-HEMT: metal, SiN (layer 1, 20 nm), AlGaN (layer 2, 20 nm), GaN channel. The potential drop across the two layers together is $V$ = 10 V at 423 K. Electrons have spilled over the AlGaN and sit at the SiN/AlGaN interface, with an assumed density $n_s$ = 1.7 × 10¹³ cm⁻². I assume that fixed and polarisation charge at this interface cancel.

The other values are also assumed: relative permittivities $k_1$ = 7 and $k_2$ = 9, zero-field activation enthalpies $\Delta H_{0,1}$ = 2.0 eV and $\Delta H_{0,2}$ = 1.9 eV, and for both layers a bond dipole $p_0=q\ell$ with $\ell$ = 0.5 nm.

Starting from this state each time, what happens to the lifetime and its voltage acceleration if I

1. remove the spilled electrons,
2. thicken the AlGaN to 30 nm,
3. raise $k_1$ to an assumed 8, with the bond parameters unchanged,
4. let $n_s$ follow the voltage so that the AlGaN field stays constant?

In cases 1 to 3, $V$ is the same and the interface charge does not respond to it.

---

## Answer

**The SiN fails first in your starting state. Removing the electrons lengthens the stack lifetime and moves the first failure to the AlGaN. Thicker AlGaN helps the SiN, a higher $k_1$ hurts it, and a charge that follows the voltage steepens the acceleration.**

### The relations needed

Count fields as positive from gate to channel, and take both layers as free of space charge. With $\sigma=-qn_s$ at the interface,

$$E_1t_1+E_2t_2=V,\qquad k_2E_2-k_1E_1=\frac{\sigma}{\varepsilon_0}.$$

Writing $S=t_1/k_1+t_2/k_2$, the solution is

$$E_1=\frac{V+\dfrac{qn_st_2}{\varepsilon_0k_2}}{k_1S},\qquad E_2=\frac{V-\dfrac{qn_st_1}{\varepsilon_0k_1}}{k_2S}.$$

The thermochemical model with the Lorentz local field gives

$$\tau_i=A\,e^{B_i/k_BT},\qquad B_i=\Delta H_{0,i}-p_0\frac{k_i+2}{3}E_i.$$

For equal prefactors $A$, the layer with the smaller $B_i$ fails first. If the charge is fixed, it drops out of the derivative:

$$\gamma_{V,i}=-\frac{\partial\ln\tau_i}{\partial V}=\frac{p_0(k_i+2)}{3k_iS\,k_BT}.$$

### Reasoning first

**1. No electrons.** Negative interface charge raises $E_1$ and lowers $E_2$. Removing it therefore relieves the SiN and loads the AlGaN. The SiN lifetime must rise, but the stack gains the full amount only if the AlGaN does not become the weaker layer. Neither layer's $\gamma_V$ changes.

**2. Thicker AlGaN.** Differentiating $E_1$ at constant $V$ and $n_s$ gives

$$\frac{\partial E_1}{\partial t_2}=-\frac{E_2}{k_1S}.$$

The added AlGaN takes voltage from the SiN as long as $E_2>0$. That holds here, but $E_2$ is less than a tenth of $E_1$, so expect a weak effect on the field. The acceleration falls because $S$ grows.

**3. Higher $k_1$.** The SiN field falls, yet the local-field factor rises. Their product varies as

$$(k_1+2)E_1\propto\frac{k_1+2}{t_1+k_1t_2/k_2},$$

which increases with $k_1$ if $t_1>2t_2/k_2$. Your stack meets this condition, so the SiN lifetime drops although its field is lower. The same fraction governs $\gamma_{V,1}$, which rises.

**4. Charge that follows the voltage.** At the starting voltage nothing changes. For any further increase, constant $E_2$ sends the whole increment to the SiN, so $dE_1/dV=1/t_1$. The acceleration becomes

$$\gamma'_{V,1}=\frac{p_0(k_1+2)}{3t_1k_BT}=\gamma_{V,1}\left(1+\frac{k_1t_2}{k_2t_1}\right).$$

This requires $q\,dn_s/dV=\varepsilon_0k_1/t_1$, the SiN capacitance per area.

### Now the numbers

Lifetimes are those of the first layer to fail, relative to the starting state; $\gamma_V$ belongs to that same layer.

| Case | $E_1$ (V/nm) | $E_2$ (V/nm) | Fails first | Relative lifetime | $\gamma_V$ (1/V) |
|---|---:|---:|---|---:|---:|
| Start | 0.474 | 0.0265 | SiN | 1 | 1.16 |
| 1. No electrons | 0.281 | 0.219 | AlGaN | 311 | 1.10 |
| 2. Thicker AlGaN | 0.467 | 0.0217 | SiN | 1.29 | 0.950 |
| 3. Higher $k_1$ | 0.446 | 0.0543 | SiN | 0.410 | 1.21 |
| 4. Charge follows | 0.474 | 0.0265 | SiN | 1 | 2.06 |

In case 1 the SiN lifetime alone would grow by a factor of 2730. The stack gains less because the AlGaN now sets the limit.

In case 4, another 1 V divides the SiN lifetime by 7.83, against 3.18 with fixed charge. An acceleration fitted while the charge follows the voltage is therefore too steep for a range in which the charge stays fixed. Extrapolating with it to lower voltage in that range overestimates the SiN lifetime.